**Average acceptor-site concentration from dislocation lines**

For straight dislocations of areal density $\rho$, perpendicular to the counted plane and carrying one site per length $c$, the average site concentration is $N_t=\rho/c$, here $1.93\times10^{16}\ \mathrm{cm^{-3}}$. The program places sites on explicit lines, counts those inside a box, and asserts agreement with $\rho/(c\cos\theta)$ within 0.15% for tilts $\theta$ of 0, 30 and 60 degrees. Random segments crossing a plane give a ratio of line length per volume to crossings per area of 1.990, asserted to lie within 0.03 of the isotropic value 2. For randomly placed lines, the sampled scatter between columns of 1 square micrometre is 31.6% at depths of both 100 and 1000 nm, asserted to agree with $1/\sqrt{\rho A}$ within 3% of that value, where $A$ is the column area. Independently scattered points at 100 nm depth give 2.25% against the formula's 2.28%, with an asserted tolerance of 7% of the formula value. A numerical solution of charge neutrality asserts that the occupied fraction does not exceed $\min(1,N_d/N_t)$ beyond rounding, where $N_d$ is the ionised-donor concentration. It also asserts that a level 1.0 eV deep reaches this limit within one part in a million, while a level 0.1 eV deep stays below 90% of it. The occupation model leaves out holes, which requires a wide enough band gap, and also the repulsion between electrons on the same line and the band bending around it. These last two effects are not small: for a relative permittivity of 9, a mean-field estimate gives a level shift of about 0.6 eV at an occupied fraction of 0.26 and about 2.9 eV at complete filling. The complete filling found for the 1.0 eV level at the higher donor concentration therefore belongs to this model and does not carry over to a real line.

## Program and output

```python
# Result under test: straight dislocations with areal density rho, normal to
# the counted plane, with one acceptor site per length c along each line,
# have the volume-averaged site concentration N_t = rho / c.
# Also tested: tilted lines, N_t = rho / (c cos(theta)); isotropic lines,
# N_t = 2 rho / c; scatter between sampled columns; and the neutrality bound
# on the occupied fraction f <= min(1, N_d / N_t), N_d = ionised donors.
# Lengths are in nm inside the program; concentrations are printed in cm^-3.
import numpy as np
from scipy import constants
from scipy.optimize import brentq

rng = np.random.default_rng(12345)
NM_PER_CM = 1.0e7
rho_cm2 = 1.0e9
site_spacing = 0.5185
rho = rho_cm2 / NM_PER_CM**2
site_density = rho / site_spacing
site_density_cm3 = site_density * NM_PER_CM**3
line_spacing = 1.0 / np.sqrt(rho)


def counted_density(theta, cells=4, height=1000.0):
    """Place sites on a square lattice of tilted lines; count those in a box."""
    side = cells * line_spacing
    pad = int(np.ceil(height * np.tan(theta) / line_spacing)) + 1
    shift = rng.random(2) * line_spacing
    x_start = np.arange(-pad, cells + 1) * line_spacing + shift[0]
    y_start = np.arange(-1, cells + 1) * line_spacing + shift[1]
    x0, y0 = np.meshgrid(x_start, y_start, indexing="ij")
    x0, y0 = x0.ravel()[:, None], y0.ravel()[:, None]
    n_sites = int(np.ceil(height / (site_spacing * np.cos(theta)))) + 1
    s = (np.arange(n_sites)[None, :] + rng.random(x0.shape)) * site_spacing
    x, z = x0 + s * np.sin(theta), s * np.cos(theta)
    inside = (x >= 0) & (x < side) & (y0 >= 0) & (y0 < side) & (z < height)
    return np.count_nonzero(inside) / (side**2 * height)


# Tolerance: each line piece in the box can miscount by about one site.
counts = {}
for degrees in (0, 30, 60):
    angle = np.radians(degrees)
    counts[degrees] = counted_density(angle)
    expected = site_density / np.cos(angle)
    assert abs(counts[degrees] / expected - 1) < 1.5e-3
assert abs(counts[0] * NM_PER_CM**3 / 1.9e16 - 1) < 0.03

# Isotropic segments of unit length, midpoints uniform in a slab of height 2.
n_segments = 400_000
vectors = rng.normal(size=(n_segments, 3))
cosines = vectors[:, 2] / np.linalg.norm(vectors, axis=1)
midpoints = rng.uniform(-1.0, 1.0, n_segments)
lower_end = midpoints - 0.5 * cosines
upper_end = midpoints + 0.5 * cosines
crossings = np.count_nonzero(lower_end * upper_end < 0)
length_per_crossing_density = (n_segments / 2.0) / crossings
assert abs(length_per_crossing_density - 2.0) < 0.03  # sampling noise

# Scatter of site counts between columns, for randomly placed lines.
column_area = 1.0e6  # nm^2, one square micrometre
mean_lines = rho * column_area
n_side = 200
n_columns = n_side**2
n_lines = int(round(mean_lines * n_columns))
positions = rng.random((n_lines, 2)) * n_side
column = (positions[:, 0].astype(int) * n_side + positions[:, 1].astype(int))
line_scatter = 1.0 / np.sqrt(mean_lines)
sampled_scatter = {}
for depth in (100.0, 1000.0):
    sites_on_line = np.ceil(depth / site_spacing - rng.random(n_lines))
    totals = np.bincount(column, weights=sites_on_line, minlength=n_columns)
    sampled_scatter[depth] = totals.std() / totals.mean()
    assert abs(sampled_scatter[depth] / line_scatter - 1) < 0.03

# The same mean number of sites, scattered independently (depth 100 nm).
n_boxes = 2500
mean_points = site_density * column_area * 100.0
points = rng.integers(0, n_boxes, int(round(mean_points * n_boxes)))
box_totals = np.bincount(points, minlength=n_boxes)
point_scatter_100 = 1.0 / np.sqrt(mean_points)
sampled_points = box_totals.std() / box_totals.mean()
assert abs(sampled_points / point_scatter_100 - 1) < 0.07
mean_sites_1000 = site_density * column_area * 1000.0
point_scatter_1000 = 1.0 / np.sqrt(mean_sites_1000)
area_ten_percent = 1.0 / (0.10**2 * rho)

# Neutrality with one trap level, non-degenerate electrons.
temperature = 300.0
kT = constants.k * temperature / constants.e
band_density = 2.0e18


def occupation(donors, trap_depth):
    """Return occupied fraction and free-electron density in cm^-3."""
    n_one = band_density * np.exp(-trap_depth / kT)

    def imbalance(log_n):
        n = 10.0**log_n
        return (n + site_density_cm3 * n / (n + n_one)) / donors - 1.0

    n = 10.0**brentq(imbalance, -10.0, np.log10(donors), xtol=1e-13)
    return n / (n + n_one), n


occupied = {}
for donors in (5.0e15, 5.0e16):
    bound = min(1.0, donors / site_density_cm3)
    for trap_depth in (1.0, 0.1):
        f, n_free = occupation(donors, trap_depth)
        occupied[donors, trap_depth] = (f, n_free, bound)
        assert f <= bound * (1 + 1e-9)  # root-finder rounding
    assert abs(occupied[donors, 1.0][0] / bound - 1) < 1e-6
    assert occupied[donors, 0.1][0] < 0.9 * bound

bohr_cm = constants.physical_constants["Bohr radius"][0] * 100.0
print(f"Areal dislocation density: {rho_cm2:.3e} cm^-2")
print(f"Site spacing along line: {site_spacing:.4f} nm")
print(f"Site spacing converted: {site_spacing / NM_PER_CM:.4e} cm")
print(f"Average site concentration: {site_density_cm3:.4e} cm^-3")
print(f"Same in atomic units: {site_density_cm3 * bohr_cm**3:.4e} bohr^-3")
for degrees, value in counts.items():
    formula = site_density_cm3 / np.cos(np.radians(degrees))
    print(f"Tilt {degrees} deg, counted: {value * NM_PER_CM**3:.4e} cm^-3")
    print(f"Tilt {degrees} deg, formula: {formula:.4e} cm^-3")
print(f"Isotropic length/crossing ratio, sampled: "
      f"{length_per_crossing_density:.3f} (dimensionless)")
print(f"Isotropic-line concentration: {2 * site_density_cm3:.4e} cm^-3")
print(f"Line spacing rho^(-1/2): {line_spacing:.1f} nm")
print(f"Line spacing / site spacing: {line_spacing / site_spacing:.0f} "
      "(dimensionless)")
print(f"Column area: {column_area / 1e6:.1f} um^2")
print(f"Mean lines in column: {mean_lines:.1f} (count)")
print(f"Mean sites in column, depth 1000 nm: {mean_sites_1000:.0f} (count)")
print(f"Line scatter, formula: {100 * line_scatter:.1f} percent")
for depth, value in sampled_scatter.items():
    print(f"Line scatter, sampled, depth {depth:.0f} nm: "
          f"{100 * value:.1f} percent")
print(f"Point scatter, formula, 100 nm: {100 * point_scatter_100:.2f} percent")
print(f"Point scatter, sampled, 100 nm: {100 * sampled_points:.2f} percent")
print(f"Point scatter, formula, 1000 nm: "
      f"{100 * point_scatter_1000:.2f} percent")
print(f"Area for 10 percent line scatter: {area_ten_percent / 1e6:.1f} um^2")
print(f"Temperature: {temperature:.0f} K")
print(f"Thermal energy kT: {kT:.5f} eV")
print(f"Effective density of states: {band_density:.1e} cm^-3")
for (donors, trap_depth), (f, n_free, bound) in occupied.items():
    print(f"Donors {donors:.1e} cm^-3, trap depth {trap_depth:.1f} eV:")
    print(f"  occupied fraction {f:.4f}, bound {bound:.4f} (dimensionless)")
    print(f"  trapped electrons {f * site_density_cm3:.3e} cm^-3")
    print(f"  free electrons {n_free:.3e} cm^-3")
print("finished without a failed check")
```

Printed output:

```
Areal dislocation density: 1.000e+09 cm^-2
Site spacing along line: 0.5185 nm
Site spacing converted: 5.1850e-08 cm
Average site concentration: 1.9286e+16 cm^-3
Same in atomic units: 2.8580e-09 bohr^-3
Tilt 0 deg, counted: 1.9286e+16 cm^-3
Tilt 0 deg, formula: 1.9286e+16 cm^-3
Tilt 30 deg, counted: 2.2270e+16 cm^-3
Tilt 30 deg, formula: 2.2270e+16 cm^-3
Tilt 60 deg, counted: 3.8572e+16 cm^-3
Tilt 60 deg, formula: 3.8573e+16 cm^-3
Isotropic length/crossing ratio, sampled: 1.990 (dimensionless)
Isotropic-line concentration: 3.8573e+16 cm^-3
Line spacing rho^(-1/2): 316.2 nm
Line spacing / site spacing: 610 (dimensionless)
Column area: 1.0 um^2
Mean lines in column: 10.0 (count)
Mean sites in column, depth 1000 nm: 19286 (count)
Line scatter, formula: 31.6 percent
Line scatter, sampled, depth 100 nm: 31.6 percent
Line scatter, sampled, depth 1000 nm: 31.6 percent
Point scatter, formula, 100 nm: 2.28 percent
Point scatter, sampled, 100 nm: 2.25 percent
Point scatter, formula, 1000 nm: 0.72 percent
Area for 10 percent line scatter: 10.0 um^2
Temperature: 300 K
Thermal energy kT: 0.02585 eV
Effective density of states: 2.0e+18 cm^-3
Donors 5.0e+15 cm^-3, trap depth 1.0 eV:
  occupied fraction 0.2593, bound 0.2592 (dimensionless)
  trapped electrons 5.000e+15 cm^-3
  free electrons 1.111e+01 cm^-3
Donors 5.0e+15 cm^-3, trap depth 0.1 eV:
  occupied fraction 0.0774, bound 0.2592 (dimensionless)
  trapped electrons 1.493e+15 cm^-3
  free electrons 3.507e+15 cm^-3
Donors 5.0e+16 cm^-3, trap depth 1.0 eV:
  occupied fraction 1.0000, bound 1.0000 (dimensionless)
  trapped electrons 1.929e+16 cm^-3
  free electrons 3.071e+16 cm^-3
Donors 5.0e+16 cm^-3, trap depth 0.1 eV:
  occupied fraction 0.4922, bound 1.0000 (dimensionless)
  trapped electrons 9.493e+15 cm^-3
  free electrons 4.051e+16 cm^-3
finished without a failed check
```
